# Mobile Charge from a Triangular Voltage Sweep: Derivation and Baseline Conditions

A simulated oxide containing $5.00\times10^{11}$ mobile ions per cm² is swept from $-10$ to $+10$ V. The area under the ionic current returns 98.3 % of the ions when the baseline is the current of the same capacitor without ions. With a horizontal baseline at the oxide-capacitance level, the same current trace returns 61.3 %. In both cases the ion centroid has moved across 99 % of the oxide. The difference comes from the silicon, whose charging current is part of the baseline.

## Quantities and assumptions

The capacitor is one-dimensional. The coordinate $x$ runs from the gate, $x=0$, to the silicon, $x=d$. The oxide permittivity is $\varepsilon$, and $C=\varepsilon/d$ is the oxide capacitance per unit area. Currents and charges are per unit area until the example.

- The mobile ions are positive, with charge density $\rho(x,t)$ and total charge $Q=\int_0^d\rho\,dx$. $Q$ is constant: no ions enter or leave the oxide.
- The ion centroid, as a fraction of the thickness, is $\theta=\frac{1}{Qd}\int_0^d x\rho\,dx$. It is 0 with all ions at the gate interface and 1 with all at the silicon interface.
- $\psi$ is the potential of the silicon surface relative to the silicon bulk.
- $V$ is the gate voltage measured from the flat-band voltage of the ion-free capacitor. Work-function difference and immobile oxide charge are absorbed in this origin as far as the charge balance goes. The ions still feel the field of immobile charge: a positive charge $Q_f$ at the silicon interface moves the crossing up by about $Q_f/C$. The example below has none; adding $10^{11}$ charges per cm² would move its current peak from 0.33 to 0.80 V and leave the recovered fraction for $\pm10$ V at 0.983. Immobile charge also adds a constant to the gate charge, which drops out of every difference below.
- The sweep rate is $\alpha=dV/dt$, and $I$ is the current into the gate. Leakage is absent at first.
- Silicon electrons and holes stay in equilibrium with the changing voltage. This needs a slow sweep and fast carrier generation, which is one reason for heating the sample.

## Gate charge with ions in the oxide

Let $\sigma$ be the charge on the gate metal. Ions resting against the gate belong to the oxide and are not part of $\sigma$. Gauss's law gives the field, positive towards the silicon:

$$E(x)=\frac{\sigma}{\varepsilon}+\frac1\varepsilon\int_0^x\rho(x')\,dx'.$$

The oxide voltage is the integral of this field. In the double integral, a charge at $x'$ contributes at all $x$ between $x'$ and $d$, a length $d-x'$:

$$V-\psi=\int_0^dE\,dx=\frac{\sigma d}{\varepsilon}+\frac1\varepsilon\int_0^d(d-x')\rho\,dx'=\frac{\sigma}{C}+\frac{Q}{C}(1-\theta).$$

Therefore

$$\sigma=C(V-\psi)-Q(1-\theta).\tag{1}$$

With $Q$ constant, the time derivative is the gate current:

$$I=C\left(\alpha-\frac{d\psi}{dt}\right)+Q\frac{d\theta}{dt}.\tag{2}$$

Ions moving towards the silicon drive a positive current into the gate, because their image charge leaves the gate metal and moves to the silicon. For a full crossing the last term alone integrates to $Q$ over time, or to $\alpha Q$ over gate voltage at constant rate. However, $\psi$ also depends on where the ions are, so the silicon term needs treatment before a baseline can be subtracted.

## The silicon sees a shifted gate voltage

Let $D_s(\psi)$ be the electric displacement entering the silicon, equal to minus the silicon charge. It increases with $\psi$. Gauss's law across the oxide gives $D_s=\sigma+Q$, and inserting (1) gives

$$D_s(\psi)=C(V-\psi)+Q\theta=C\left(V+\frac{Q\theta}{C}-\psi\right).\tag{3}$$

Without ions, the surface potential $\psi_0(V)$ and gate charge $\sigma_0(V)$ satisfy

$$\sigma_0(V)=D_s(\psi_0)=C(V-\psi_0).\tag{4}$$

Equation (3) is equation (4) with $V$ replaced by $V+Q\theta/C$. The solution is unique, since the left side of (3) rises with $\psi$ while the right side falls. Hence

$$\psi=\psi_0\!\left(V+\frac{Q\theta}{C}\right),\qquad \sigma=\sigma_0\!\left(V+\frac{Q\theta}{C}\right)-Q.\tag{5}$$

The gate charge depends on the present voltage and centroid, not on the path or speed by which the ions arrived.

The ion-free low-frequency capacitance is $C_{lf}=d\sigma_0/dV$. With $C_s=dD_s/d\psi$, differentiating (4) gives $C_{lf}=C_s\,d\psi_0/dV=C(1-d\psi_0/dV)$. Eliminating the derivative gives $C_{lf}=CC_s/(C+C_s)$, which is less than $C$.

## Area under the subtracted current

The ion-free current is $I_0=\alpha C_{lf}(V)=d\sigma_0(V)/dt$. At constant rate $dV=\alpha\,dt$, so

$$\int_{V_i}^{V_f}(I-I_0)\,dV=\alpha\int\frac{d}{dt}\left[\sigma-\sigma_0(V)\right]dt=\alpha\left[\sigma_0\!\left(V+\frac{Q\theta}{C}\right)-\sigma_0(V)\right]_{i}^{f}.\tag{6}$$

The constant $-Q$ in (5) has cancelled between the end points. For a full crossing $\theta_i=0$, and the lower bracket vanishes. At the end $\theta_f=1$, so

$$\int_{V_i}^{V_f}(I-I_0)\,dV=\alpha\int_{V_f}^{V_f+Q/C}C_{lf}(V)\,dV.\tag{7}$$

If $C_{lf}\simeq C$ throughout this window, the right side is $\alpha C(Q/C)$, and

$$\boxed{\int_{V_i}^{V_f}(I-I_0)\,dV\simeq\alpha Q.}\tag{8}$$

The window lies beyond the end of the sweep because ions at the silicon interface act on the silicon like an extra gate voltage $Q/C$. Since $C_{lf}<C$, a full crossing gives an area somewhat below $\alpha Q$ in this model. The deficit is small when the sweep ends in strong inversion or strong accumulation. It is larger when the window overlaps the capacitance dip.

The subtracted current at a given voltage is not the ion current alone. From (2), it is $Q\,d\theta/dt-C\,d(\psi-\psi_0)/dt$. The second term appears because the moving ions displace the silicon response along the voltage axis. The total area can be read as charge, but the shape of the curve is not exactly an ion-velocity record. For the fast ions of the example below, the second term reaches about $-6$ pA on the flank of a 66 pA peak and barely changes the peak itself.

## Return sweep and leakage

On the return sweep the rate is $-\alpha$, and the ions go from silicon to gate. The bracket in (6) now changes from its full value to zero. Two sign changes make the integral along the path positive again. Plotted against increasing voltage, the return current encloses a net area below its own baseline, $-\alpha C_{lf}$. This need not hold at every voltage: ions that linger at the silicon shift the capacitance dip by (5), and in the example below a mobility of $3\times10^{-13}$ cm²/Vs puts the return current about 3 pA above the baseline near $-1.8$ V although the crossing is complete.

This gives a way to remove leakage. Suppose a leakage current $I_L(V)$ is the same function of voltage in both directions. Let $A$ be the ionic area, taken equal for the two sweeps, and let $L=\int I_L\,dV$. Integrated over increasing voltage, the baseline-subtracted currents give $A+L$ for the up sweep and $-A+L$ for the return. Half their difference is $A$. Leakage that drifts between the sweeps does not cancel. By (6), the two ionic areas are equal only if the ion centroid returns to its starting value. For the incomplete crossing in the example below they are about 0.18 and 0.03 of $\alpha Q$, which mimics a leak of $0.08\,\alpha Q$ where there is none.

## Incomplete crossing

If the ions move only part of the way, but $C_{lf}\simeq C$ near both end states, (6) reduces to

$$\int(I-I_0)\,dV\simeq\alpha Q(\theta_f-\theta_i).\tag{9}$$

One area cannot distinguish all ions moving one fifth of the way from one fifth of the ions crossing completely. Ions that stay trapped throughout the sweep contribute nothing and act as immobile charge.

## What a flat baseline measures

Subtracting $\alpha C$ instead of $I_0$ and integrating (2) gives

$$\int(I-\alpha C)\,dV=\alpha\left[Q\,\Delta\theta-C\,\Delta\psi\right].\tag{10}$$

Here $\Delta$ means final minus initial value. On an up sweep across the capacitance dip, $\Delta\psi$ is positive, and the flat baseline loses the charge $C\Delta\psi$. This loss does not shrink in proportion to $Q$. For a full crossing with $Q/C$ smaller than $\Delta\psi$, the apparent mobile charge is even negative.

## Thermal ion layers at the walls

Ions pressed against an interface occupy a layer of finite thickness, so $\theta$ does not quite reach 0 or 1. Let $y$ be the distance from the wall and $F(y)$ the magnitude of the field pushing ions towards it. Beyond the layer $F=E_0$. At the wall $F=E_0+\Delta E$, with $\Delta E=Q/\varepsilon$. Gauss's law reads $dF/dy=-\rho/\varepsilon$. With $V_t=kT/q$ and singly charged ions, balance of drift and diffusion gives

$$\frac{d\rho}{dy}=-\frac{F\rho}{V_t}=\frac{\varepsilon}{V_t}F\frac{dF}{dy}=\frac{\varepsilon}{2V_t}\frac{d(F^2)}{dy}.$$

Far from the wall $\rho=0$ and $F=E_0$, so integration gives $\rho=\varepsilon(F^2-E_0^2)/(2V_t)$, or

$$\frac{dF}{dy}=-\frac{F^2-E_0^2}{2V_t}.$$

The mean distance from the wall follows by inserting $\rho=-\varepsilon\,dF/dy$ and integrating by parts. The boundary terms $y(F-E_0)$ vanish at the wall and far from it:

$$\bar y=\frac1Q\int_0^\infty y\rho\,dy=\frac{1}{\Delta E}\int_0^\infty(F-E_0)\,dy=\frac{2V_t}{\Delta E}\int_{E_0}^{E_0+\Delta E}\frac{dF}{F+E_0}.$$

The result is

$$\bar y=\frac{2V_t}{\Delta E}\ln\left(1+\frac{\Delta E}{2E_0}\right).\tag{11}$$

For few ions, $\Delta E\ll E_0$, this becomes $V_t/E_0$, the distance over which an ion gains the thermal energy. The semi-infinite treatment requires $\bar y\ll d$ and an oxide interior nearly free of ions. It therefore applies at the ends of a wide sweep, not during the crossing.

## Worked example

The example has 100 nm of SiO₂ (relative permittivity 3.9) on p-type silicon with $10^{15}$ acceptors per cm³ at 523 K. The gate area is $A_g=0.01$ cm² and the sweep rate is 50 mV/s. Then

$$C=34.53\ \text{nF/cm}^2,\qquad Q=80.11\ \text{nC/cm}^2,\qquad \frac QC=2.320\ \text{V}.$$

The flat current level is $\alpha CA_g=0.05\times34.53\times10^{-9}\times0.01$ A, or 17.27 pA. The ideal area is

$$\alpha QA_g=0.05\times80.11\times10^{-9}\times0.01\ \text{A V}=40.05\ \text{pA V}.$$

The current was computed by solving ion drift and diffusion together with Poisson's equation through oxide and silicon, using implicit time steps. Silicon carriers followed Boltzmann statistics with an intrinsic density of $5.35\times10^{14}$ cm⁻³ (from a rough gap of 1.06 eV), and the ions were first brought to equilibrium at $-10$ V. The ion mobility was $4.4\times10^{-7}$ cm²/Vs, from a rough prefactor of 1 cm²/Vs and an activation energy of 0.66 eV. The gate current was the rate of change of the computed gate charge, and a run without ions supplied the baseline.

The up-sweep area is 39.37 pA V. Dividing by rate and gate area gives

$$Q_{\rm meas}=\frac{39.37\times10^{-12}}{0.05\times0.01}\ \text{C/cm}^2\simeq78.7\ \text{nC/cm}^2,$$

or $4.91\times10^{11}$ ions per cm². This is 1.72 % below the charge put in. The return sweep gives the same recovered fraction, 0.983.

**The missing 1.72 %.** The mean ion distances from the gate and silicon walls are 0.442 and 0.446 nm in the simulation; (11) gives 0.443 and 0.447 nm. Their sum divided by 100 nm is a loss of 0.89 %.

The silicon response accounts for another 0.84 %. Its size can be derived. In strong inversion, multiplying Poisson's equation by the potential gradient and integrating gives $D_s^2\simeq2\varepsilon_skTn_s$, where $\varepsilon_s$ is the silicon permittivity and $n_s$ the surface electron density. Since $n_s\propto e^{\psi/V_t}$, a rise of $D_s$ from $D_1$ to $D_2$ changes $\psi$ by $2V_t\ln(D_2/D_1)$. By (4), the charge lost in the window of (7) is $C$ times this change. With oxide voltage $V_{ox}=D_1/C$ and $D_2\simeq D_1+Q$,

$$\frac{\text{loss}}{Q}\simeq\frac{2V_tC}{Q}\ln\left(1+\frac{Q}{CV_{ox}}\right).$$

Using $V_t=45.07$ mV and $V_{ox}\simeq9.5$ V gives 0.85 %, close to the computed value. Both losses fall roughly as the inverse of the end voltage when $Q/C$ is small beside it.

**The flat baseline.** The surface potential changes by 0.877 V during the sweep. This value depends on the intrinsic density: halving or doubling it moves the fraction below to 0.59 or 0.64 and the capacitance dip to $0.58\,C$ or $0.72\,C$, while the 0.983 obtained with the ion-free baseline does not move, provided sample and baseline share the same intrinsic density. Equation (10) gives the recovered fraction as

$$0.991-\frac{0.877}{2.320}=0.613.$$

Lowering the flat line to the ion-free level at $+10$ V, $0.9906\,C$, adds $0.0094\times20/2.320=0.081$. The result, 0.694, is still far from 1 because the ion-free capacitance lies below this level over most of the sweep. It dips to $0.650\,C$ near 0.15 V; of the 0.29 lost against the ion-free baseline, 0.17 comes from within 1 V of the dip and 0.12 from the slowly recovering wings.

**Slower ions.** At the mobility above, the transit time $d^2/(\mu\times1\ \text{V})$ is 0.23 ms, very short beside the 400 s sweep. The subtracted current peaks at about 66 pA near 0.33 V. With everything else fixed and the mobility lowered to $2.5\times10^{-12}$ cm²/Vs, the peak becomes about 22 pA near 2.0 V, while the recovered fraction remains 0.983. Doubling the rate for these slow ions leaves that fraction unchanged, so the area doubles.

At $2\times10^{-14}$ cm²/Vs the crossing fails. The centroid ends at about 0.19 of the thickness, and the recovered fraction is about 0.18, as (9) leads one to expect. These transient values are sensitive to the oxide mesh: a coarse mesh gives 0.192 and 0.186, a refined one 0.187 and 0.181.

## Implementation

Hold the sample hot at the starting bias until the ions have collected at one interface. Sweep to the opposite bias and back, with both ends well outside the capacitance dip and well beyond the voltage at which the ions cross, which immobile charge can shift away from the dip. For sampled currents $I_k$ in amperes and gate area $A_g$, use

$$Q_{\rm meas}=\frac{1}{\alpha A_g}\sum_k\left(I_k-I_{0,k}\right)\Delta V_k .$$

If the rate is not constant, sum $(I_k-I_{0,k})\Delta t_k/A_g$ instead, with $I_{0,k}$ evaluated at the actual rate. The time integral is the underlying charge measurement.

The baseline can come from an ion-free capacitor of the same construction at the same temperature, or from a computed $C_{lf}(V)$. Three kinds of error have very different weights:

- A small voltage offset $\delta$ changes the baseline charge by $\delta[C_{lf}(V_f)-C_{lf}(V_i)]$. This nearly vanishes when both ends are close to $C$.
- A relative scale error $g$ changes it by $g\int C_{lf}\,dV$. Here the integral is about $C\times19$ V, or 8 times $Q$. A 1 % scale error thus moves the result by about 8 % of $Q$.
- A shape error matters through the surface-potential swing. By (4), $\int C_{lf}\,dV=C(\Delta V-\Delta\psi_0)$, so an error in $\Delta\psi_0$ enters multiplied by $C$. In the example, a baseline intrinsic density wrong by a factor of two moves the result by about 2.7 % of $Q$, a baseline temperature wrong by 10 K by about 0.35 % at fixed gap (about 0.5 % when the gap follows the temperature at roughly $-0.33$ meV/K), and an unmodelled uniform interface-trap density of $10^{12}$ cm⁻²eV⁻¹ by about 1.5 %. With $10^{10}$ ions per cm² the factor of two in intrinsic density amounts to about 1.3 times $Q$.

Leakage also matters at these currents. A resistance of $5.8\times10^{13}$ Ω passes 1 % of the flat current level at 10 V. Such an ohmic leak distorts the trace but cancels from the area if the applied gate voltage runs symmetrically about zero. A sweep symmetric about flat band is not of this kind: with a flat-band voltage of $-0.9$ V the same resistance shifts the area by about 0.8 % of $\alpha Q$. With an asymmetric sweep, or a leak that differs between the two polarities, an error in the area remains unless the return sweep is used to remove it.

An area divided by rate that stays constant when the rate is lowered shows only that the ions have reached their end state by the end of the sweep. They may still lag on the way: for the slow ions of the example the peak moves from 2.0 to 1.5 V when the rate is halved, while the fraction stays 0.983. Fast ions in a sweep that is too narrow pass this test without crossing fully: in the example the recovered fraction is 0.70 for $\pm0.5$ V and 0.87 for $\pm1$ V. The centroid moves only 0.76 and 0.92 of the thickness, and the silicon response removes a further 0.06 and 0.05. The end voltage must also be raised until the result levels off; it is 0.967, 0.983 and 0.991 for $\pm5$, $\pm10$ and $\pm20$ V. These values assume an exact baseline. A scale error grows with the end voltage: a baseline 0.1 % too high gives 0.963, 0.975 and 0.974, a false plateau, and one 1 % too high gives 0.93, 0.90 and 0.82. Neither test excludes ions that remain trapped under all the conditions tried.

## Relation to real oxides

The thickness, temperature and sweep rate are in the range used to look for sodium in thermally grown SiO₂. The ion density represents a contaminated oxide; clean gate oxides are roughly at $10^{10}$ cm⁻² or below. At that level $Q$ is fifty times smaller, and a 1 % baseline scale error would correspond to about four times $Q$. The assumption most directly open to failure is that every ion is released from its interface during the sweep. If 10 % stay trapped, the measured charge falls by about 10 %, far more than the wall-layer loss.

The wall layers of 0.44 nm belong to a smeared-charge model. The ions are about 14 nm apart, and the model omits the attraction of each ion to its own image. With the bulk oxide permittivity, that energy at 0.44 nm is about 0.21 eV (4.7 $kT$) at the metal and half as much from the dielectric step at the silicon, or roughly 0.6 of it once screening by the inversion electrons is included. It would pull the ions closer to the walls and bind them there, so equation (11) and the 0.89 % layer loss describe the model, not a real interface. The 0.84 % silicon loss also assumes smeared charge: the screening length in the inversion layer is about 2 nm, far below the ion spacing, and the potential under a single ion is several $kT/q$, so this figure gives only the order of the loss. The omissions listed next are small here. The largest oxide fields are at the walls, 1.19 MV/cm at the gate at $-10$ V and 1.18 MV/cm at the silicon at $+10$ V, against a rough breakdown field of 10 MV/cm. A zero-temperature Fowler-Nordheim estimate with a 3.1 eV barrier, 0.4 electron masses and the wall field gives about $10^{-80}$ A/cm². This is an upper bound: the barrier is about 33 nm thick and sees mostly the interior field of 0.95 MV/cm, which gives about $10^{-101}$ A/cm². At 523 K thermal emission over the barrier is far larger than this, but its Boltzmann factor $e^{-3.1\,\text{eV}/kT}$ is only about $10^{-30}$, so it is negligible too. The surface electron density reaches 0.17 of the conduction-band effective density of states, so Boltzmann statistics are slightly strained; at the end of the sweep this affects the small silicon loss, not the leading $\alpha Q$. A carrier-free layer of about 1 nm at the silicon surface, a rough allowance for quantum confinement, would lower the capacitance by 0.33 % and the recovered charge by a similar fraction.
